# Inferring the filamentation threshold of a p⁺n⁻n⁺ diode

## Problem

A model silicon p⁺n⁻n⁺ diode in double avalanche injection has an S-shaped characteristic. Find the width above which its mid-branch uniform current breaks up, and the voltage of its vertical filament branch. The readings below are made up for this exercise and rounded. Their errors are independent standard errors; widths are taken as error-free.

| Reading | Value | Error |
|---|---|---|
| Upper turning voltage $V_P$, width 20 µm | 182 V | 1 V |
| Lower turning voltage $V_H$, same diode | 158 V | 1 V |
| Current density $j_P$ at $V_P$ | 40 A/cm² | 2 A/cm² |
| Current density $j_H$ at $V_H$ | 90 A/cm² | 2 A/cm² |
| Growth rate $s_1$, width $L_1$ = 40 µm | 3.8 × 10⁶ s⁻¹ | 2 × 10⁵ s⁻¹ |
| Growth rate $s_2$, width $L_2$ = 80 µm | 8.5 × 10⁶ s⁻¹ | 2 × 10⁵ s⁻¹ |

The growth rates belong to a small $\cos(\pi x/L)$ ripple at mean current density $j_0=(j_P+j_H)/2$.

## Model

The local current density $j(x,t)$ obeys

$$j_t=Dj_{xx}+f(j,V),\qquad f=g j_s\left[\frac{V-V_c}{V_s}+u-u^3\right],\qquad u=\frac{j-j_0}{j_s}.$$

This cubic form is assumed, with $D,g,j_s,V_s>0$. The edges have $j_x=0$, $V$ is uniform in $x$, and the source fixes the mean of $j$.

Uniform steady states satisfy $V=V_c+V_s(u^3-u)$. They turn at $u=\mp1/\sqrt3$, so

$$V_c=\frac{V_P+V_H}{2},\quad V_s=\frac{3\sqrt3}{4}(V_P-V_H),\quad j_s=\frac{\sqrt3}{2}(j_H-j_P).$$

## Threshold

The ripple has zero mean, so $V$ stays unchanged to first order. At $j_0$, $f_j=g$, and

$$s=g-\frac{\pi^2D}{L^2}.$$

Growth requires $L>L_c=\pi\sqrt{D/g}$. Higher cosine modes grow more slowly. Two widths give

$$D=\frac{(s_2-s_1)L_1^2L_2^2}{\pi^2(L_2^2-L_1^2)},\qquad g=\frac{L_2^2s_2-L_1^2s_1}{L_2^2-L_1^2}.$$

Since $f_j=g(1-3u^2)\le g$, a diode narrower than $L_c$ has linearly stable uniform states at every fixed current. The inferred $L_c$ exceeds 20 µm, consistent with reading the turning points there.

## Equal areas

For a wall far from both edges, multiply $Dj_{xx}+f=0$ by $j_x$ and integrate across it. The slopes vanish at both ends, leaving

$$\int_{j_l}^{j_h}f(j,V)\,dj=0,$$

where $j_l,j_h$ are the outer zeros of $f$. The integral increases with $V$ and vanishes at $V_c$ by symmetry, so $V_c$ is the sole coexistence voltage. There $j_{l,h}=j_0\mp j_s$, and the wall is $u=\tanh\left(x\sqrt{g/2D}\right)$.

In the wide-diode limit, a high-current region of width $w$ gives mean density $j_l+(j_h-j_l)w/L$. Current changes move the wall at fixed $V_c$: the branch is vertical.

## Errors

$D$ and $g$ share data, so $L_c$ is differentiated directly with respect to $s_1$ and $s_2$. With common error $\sigma_s$, first-order propagation gives

$$\frac{\sigma_{L_c}}{L_c}=\frac{(L_2^2-L_1^2)\,\sigma_s\sqrt{s_1^2+s_2^2}}{2(s_2-s_1)(L_2^2s_2-L_1^2s_1)}.$$

Likewise,

$$\frac{\sigma_D}{D}=\frac{\sqrt2\,\sigma_s}{s_2-s_1},\quad \sigma_g=\sigma_s\frac{\sqrt{L_1^4+L_2^4}}{L_2^2-L_1^2},\quad \sigma_{V_c}=\frac{\sigma_V}{\sqrt2},\quad \sigma_{j_l}=\sigma_{j_h}=\sqrt2\,\sigma_j.$$

An error in $j_0$ leaves $f_j$ unchanged to first order, because $f_{jj}=0$ there.

## Result

| Parameter | Estimate | Error |
|---|---|---|
| $D$ | 10.2 cm²/s | 0.6 cm²/s |
| $g$ | 1.01 × 10⁷ s⁻¹ | 2.7 × 10⁵ s⁻¹ |
| $L_c$ | 31.6 µm | 0.6 µm |
| $V_c$ | 170.0 V | 0.7 V |
| $j_l$ | 21.7 A/cm² | 2.8 A/cm² |
| $j_h$ | 108.3 A/cm² | 2.8 A/cm² |